# Why do the interference terms drop out of the Gelius model?

**Question.** In the Gelius model the intensity of a molecular photoelectron band is a sum of atomic subshell cross sections weighted by populations:

$$\sigma_j=\sum_{A,l}P(j;A,l)\,\sigma_{A,l}.$$

The orbital is a coherent superposition of atomic orbitals, so I would expect cross terms between atoms. Why do they disappear, which population is $P$, and why should X-ray excitation favour s character? I would like to see it for CO 4σ, 1π and 5σ, preferably derived in two different ways.

---

# Answer

The cross terms between atoms are of order $1/(kR)$ or smaller after averaging over molecular orientation, where $k$ is the photoelectron wavenumber and $R$ the bond length. Cross terms within one atom vanish by rotational symmetry. What remains is your sum, with **net** populations. The preference for s character is a separate result about $\sigma_{A,l}$.

## Conventions

Orbital $j$ holds $n_j$ electrons and is expanded in real, normalised atomic orbitals:

$$\phi_j(\mathbf r)=\sum_{A,l,m}c_{Alm}\,\chi_{Alm}(\mathbf r-\mathbf R_A),\qquad \chi_{Alm}=R_{Al}(r)\,Y_{lm}(\hat{\mathbf r}).$$

The $Y_{lm}$ are real harmonics, and there is one radial function per atom and $l$. The net population is

$$P(j;A,l)=n_j\sum_m c_{Alm}^2 .$$

Because orbitals on different atoms overlap, the $P(j;A,l)$ of one orbital add up to $n_j$ minus its overlap population. The quantity $\sigma_{A,l}$ is the cross section per electron of the atomic subshell, taken at the same photon energy and the same $k$ as the band.

I use the dipole approximation, frozen orbitals and linear polarisation $\boldsymbol\varepsilon$. With energy-normalised final states $f$, the golden rule per electron reads

$$\sigma=\frac{4\pi^2\alpha\hbar}{m_e^2\omega}\sum_f|\langle f|\boldsymbol\varepsilon\cdot\mathbf p|\phi_j\rangle|^2 .$$

## Derivation 1: plane waves and an explicit orientation average

**Amplitude.** Let the final state be a plane wave. Its density of states is $m_ek/(8\pi^3\hbar^2)$ per unit energy and solid angle, so

$$\frac{d\sigma_j}{d\Omega}=n_j\frac{\alpha\hbar k}{2\pi m_e\omega}(\boldsymbol\varepsilon\cdot\mathbf k)^2|\tilde\phi_j(\mathbf k)|^2,\qquad \tilde\phi_j=\int e^{-i\mathbf k\cdot\mathbf r}\phi_j\,d^3r .$$

Expanding the plane wave about each nucleus gives

$$\tilde\phi_j=\sum_{A,l,m}c_{Alm}\,e^{-i\mathbf k\cdot\mathbf R_A}(-i)^lF_{Al}(k)\,Y_{lm}(\hat{\mathbf k}),\qquad F_{Al}=4\pi\int_0^\infty j_l(kr)R_{Al}(r)\,r^2dr .$$

**Average.** The factor $(\boldsymbol\varepsilon\cdot\mathbf k)^2$ is fixed in the laboratory. Rotating the molecule at random is therefore the same as averaging $|\tilde\phi_j|^2$ over the direction of $\mathbf k$ in the molecular frame.

*One-centre terms.* The phases $e^{\pm i\mathbf k\cdot\mathbf R_A}$ cancel. Orthonormality of the $Y_{lm}$ removes every product with different $l$ or $m$ and leaves $\frac1{4\pi}\sum c_{Alm}^2F_{Al}^2$.

*Two-centre terms.* Put C at the origin and O at $R\hat{\mathbf z}$, with both $p_z$ orbitals positive towards $+z$. Write $x=kR$ and $\mu=\hat{\mathbf k}\cdot\hat{\mathbf z}$. Each pair contributes $\frac{1}{4\pi}\,2c_\mu c_\nu F_\mu F_\nu J_{\mu\nu}(x)$, where the first index of $J$ refers to C and the second to O. The averages are

$$J_{ss}=\tfrac12\int_{-1}^1e^{-ix\mu}d\mu=\frac{\sin x}{x},$$

$$J_{sz}=-\sqrt3\,j_1(x),\qquad J_{zs}=+\sqrt3\,j_1(x),\qquad j_1=\frac{\sin x}{x^2}-\frac{\cos x}{x},$$

$$J_{zz}=\tfrac32\int_{-1}^1\mu^2e^{-ix\mu}d\mu=3\left(\frac{\sin x}{x}+\frac{2\cos x}{x^2}-\frac{2\sin x}{x^3}\right),$$

$$J_{\pi\pi}=\tfrac34\int_{-1}^1(1-\mu^2)e^{-ix\mu}d\mu=\frac{3j_1(x)}{x}.$$

The σ functions decay as $1/x$. The π function decays as $1/x^2$, because a $p_\pi$ orbital emits no plane-wave amplitude along the bond.

**Bound.** Collect the numbers $c_\mu F_\mu$ of C in a vector $a$ and those of O in a vector $b$. By the Cauchy–Schwarz inequality

$$|2a^TJb|\le 2\|J\|\,|a||b|\le\|J\|\,(|a|^2+|b|^2),\qquad \|J\|^2=\sum_{\mu\nu}J_{\mu\nu}^2 .$$

So the two-centre part of a σ band, divided by its one-centre part, cannot exceed $\|J\|$ in magnitude, whatever the coefficients. At large $x$,

$$\|J\|^2\to\frac{6+4\sin^2x}{x^2}.$$

**Result.** Integrating $(\boldsymbol\varepsilon\cdot\mathbf k)^2$ over emission angles gives $4\pi k^2/3$. Hence

$$\boxed{\sigma_j=\sum_{A,l}P(j;A,l)\,\sigma_{A,l}\,\bigl[1+O(1/kR)\bigr]},\qquad \sigma_{A,l}=\frac{\alpha\hbar k^3}{6\pi m_e\omega}F_{Al}^2 .$$

Here the bracket denotes a relative correction to the whole sum.

## Derivation 2: driven waves and rotational symmetry

This route uses no plane waves and no Fourier transforms. The photoelectron moves in the potentials of the atoms.

**Set-up.** Let the final-state Hamiltonian be $H=\mathbf p^2/2m_e+V_C+V_O$. Each $V_A$ is spherical about its nucleus and zero outside a sphere, and the two spheres do not overlap. The sources $p_q\chi_{Alm}$, with $q=x,y,z$, are taken to lie inside their own sphere.

For the angle-integrated cross section, averaging over molecular orientation means $\langle\varepsilon_q\varepsilon_{q'}\rangle=\delta_{qq'}/3$ in the molecular frame. Thus $\sigma_j=n_j\sum_{\mu\nu}c_\mu c_\nu W_{\mu\nu}$, with

$$W_{\mu\nu}=\frac{4\pi^2\alpha\hbar}{3m_e^2\omega}\sum_q\langle\chi_\mu|p_q\,\delta(E-H)\,p_q|\chi_\nu\rangle .$$

Since $\delta(E-H)=-\frac1\pi\,\mathrm{Im}\,G(E)$ with the outgoing resolvent $G$, the element $W_{\mu\nu}$ measures how the wave $G\,p_q\chi_\nu$, driven by source $\nu$, acts back on source $\mu$.

**Step 1: one atom alone.** With only $V_A$ present, $\sum_qp_q\,\delta(E-H_A)\,p_q$ commutes with all rotations about nucleus $A$. Schur's lemma then gives

$$W_{lm,l'm'}=\delta_{ll'}\delta_{mm'}\,w_{Al}.$$

There is no s–p interference on one atom, and every $m$ has the same weight. For one electron in the subshell this expression is its orientation-averaged cross section, so $w_{Al}=\sigma_{A,l}$.

**Step 2: the other atom.** The operator $p_q$ changes $l$ by one, so sources made from s and p orbitals contain $l'\le2$ only. Outside sphere O, the wave driven by an O source is therefore a finite sum of outgoing functions

$$h_{l'}(kr)\,Y_{l'm'},\qquad h_{l'}(kr)=\frac{e^{ikr}}{kr}\times(\text{polynomial in }1/kr).$$

At fixed $k$ and growing $R$, its amplitude at atom C is $O(1/kR)$. Atom C responds linearly, with a response that does not depend on $R$. Consequently

- $W_{\mu\nu}=O(1/kR)$ for $\mu$ on C and $\nu$ on O, and vice versa;
- a wave that returns to its own atom has crossed the bond twice, so it changes the one-atom blocks by $O(1/(kR)^2)$.

**Step 3: sum.** Inserting both statements in $\sigma_j=n_j\sum c_\mu c_\nu W_{\mu\nu}$ gives

$$\sigma_j=\sum_{A,l}\Bigl(n_j\sum_mc_{Alm}^2\Bigr)\sigma_{A,l}+O(1/kR),$$

which is the same law, now with cross sections that include the atomic potential.

**A solvable case.** Keep one outgoing s wave per atom, with phase shifts $\delta_C,\delta_O$ and real source strengths $M_C,M_O$, scaled so that an isolated atom emits $M^2$. Let $\gamma=e^{ix}/x$. The emitted amplitudes obey

$$a_C=e^{i\delta_C}(M_C+\sin\delta_C\,\gamma\,a_O),\qquad a_O=e^{i\delta_O}(M_O+\sin\delta_O\,\gamma\,a_C).$$

The action of the waves back on the sources gives the total emission

$$M_C^2+M_O^2+\mathrm{Im}\bigl[\gamma(M_Ce^{i\delta_C}a_O+M_Oe^{i\delta_O}a_C)\bigr].$$

To first order in $\gamma$, replace $a_A$ by $e^{i\delta_A}M_A$:

$$M_C^2+M_O^2+2M_CM_O\,\frac{\sin(kR+\delta_C+\delta_O)}{kR}+O\!\left(\frac1{(kR)^2}\right).$$

The atomic potentials shift the phase of the interference and leave its $1/(kR)$ decay in place. For zero phase shifts the term becomes the $\sin x/x$ of Derivation 1.

## Why X-rays favour s character

The additive law does not say which $\sigma_{A,l}$ is larger. A model answer follows from Derivation 1 with hydrogenic valence functions of decay constant $\kappa$:

$$R_{2s}=2\kappa^{3/2}(\kappa r-1)e^{-\kappa r},\qquad R_{2p}=\tfrac{2}{\sqrt3}\kappa^{5/2}r\,e^{-\kappa r}.$$

The radial integrals are

$$F_{2s}=4\pi\frac{8\kappa^{5/2}(\kappa^2-k^2)}{(\kappa^2+k^2)^3},\qquad F_{2p}=4\pi\frac{16\kappa^{7/2}k}{\sqrt3(\kappa^2+k^2)^3},$$

and therefore

$$\frac{\sigma_{2s}}{\sigma_{2p}}=\frac{3(k^2-\kappa^2)^2}{4\kappa^2k^2}\;\to\;\frac34\frac{k^2}{\kappa^2}\qquad(k\gg\kappa).$$

Setting the ratio to 1 with $k>\kappa$ gives $k=\sqrt3\,\kappa$. Above that wavenumber an s electron contributes more than a p electron of the same atom, and the ratio keeps growing with $k$.

## 4σ, 1π and 5σ in a model of CO

The following orbitals are a model with the symmetry labels of CO, so the intensities belong to the model. Take a photon energy of 1500 eV. The assumed parameters are a common binding energy of 15 eV, a bond length of 1.1 Å, and decay constants $\kappa_C=$ 3 Å⁻¹ and $\kappa_O=$ 4 Å⁻¹. Then $k=$ 19.7 Å⁻¹ and $kR=$ 21.7.

The assumed trial coefficients, before normalisation, are:

| Orbital | C 2s | C 2p | O 2s | O 2p |
|---|---|---|---|---|
| 4σ | 0.5 | 0.1 | −0.6 | −0.6 |
| 5σ | 0.7 | −0.6 | 0 | 0.3 |
| 1π | 0 | 0.5 | 0 | 0.8 |

I orthogonalise 5σ to 4σ and normalise all three with the overlap integrals. By Parseval's theorem these follow from the functions already derived:

$$S_{\mu\nu}=\frac1{8\pi^3}\int_0^\infty k^2F_\mu F_\nu J_{\mu\nu}(kR)\,dk .$$

Relative to C 2p, the cross sections per electron are 31.0 for C 2s, 113 for O 2s and 6.75 for O 2p. The net populations and band intensities, with 1π set to 1, become:

| Band | $P$(C 2s) | $P$(C 2p) | $P$(O 2s) | $P$(O 2p) | Intensity | Two-centre / one-centre |
|---|---|---|---|---|---|---|
| 4σ | 0.615 | 0.0246 | 0.886 | 0.886 | 7.78 | −2.0 % |
| 5σ | 0.989 | 0.788 | 0.00159 | 0.231 | 2.06 | 3.4 % |
| 1π | 0 | 0.883 | 0 | 2.26 | 1 | 0.28 % |

The intensity column uses the additive law. The last column is the interference it omits, evaluated with Derivation 1. For the σ bands the general bound $\|J\|$ is 11 %.

The 1π band holds four electrons and each σ band two, yet 1π is the weakest of the three. Symmetry forbids any s contribution to a π orbital. In 4σ the s subshells supply 95.2 % of the intensity, and in 5σ they supply 92.9 %.

## What each route assumes

**Both routes** assume the dipole approximation, frozen orbitals, random molecular orientation, and one radial function per atom and $l$. Both drop terms of order $1/(kR)$, which is why net populations appear.

**Derivation 1** assumes a plane-wave final state, so the ion exerts no force on the electron. It also fixes the velocity form of the dipole operator. The plane wave and the orbital are not eigenfunctions of one Hamiltonian, so the equality of the length and velocity forms cannot be invoked. In return, the atomic orbitals may overlap freely, the interference is explicit, and the additive law holds at each detection angle with $\boldsymbol\varepsilon\cdot\mathbf k\ne0$.

**Derivation 2** allows atomic forces on the electron. It assumes non-overlapping spherical potentials, no Coulomb tail outside them, and sources confined to their own spheres. It treats the angle-integrated cross section, and its order estimate is for growing $R$ at fixed $k$. Applying it at a given bond length further assumes that the coefficients multiplying the powers of $1/(kR)$ are not large.

The s-character rule needs one more premise in either route: $\sigma_{A,s}>\sigma_{A,p}$ at the chosen photon energy. The hydrogenic plane-wave model meets it for $k>\sqrt3\,\kappa$.